**Charge-pumping current and its emission-limited energy window**

The program tests \(I=eAfDW\) with \(W=E_g-kT[\ln(\nu_nt_e)+\gamma]-kT[\ln(\nu_pt_h)+\gamma]\). Here \(A\) is the gate area, \(f\) the pulse frequency, \(D\) the uniform interface-state density, \(\nu_n,\nu_p\) the emission prefactors, \(t_e,t_h\) the mean emission times and \(\gamma\) Euler's constant. It integrates the full occupation equation over one gate period for 801 levels, with surface densities from Poisson's equation. It asserts agreement with the closed form level by level and in each half of the gap, for slow, fast, unequal and hot edges. It also asserts equal electron and hole charge, the energy integral, the band-edge tail formula, a charge per period independent of frequency, and no pumping for a base level well inside depletion, 2 V above flat band. For the rough 4H-SiC example the output shows a window of 2.643 eV and a current of 67.8 nA, against 82.8 nA for the whole gap. In this model, where the gate alone sets the carrier densities, only 2.4 % of the assumed band-edge tail is seen. The last lines give rough scales for effects that the model neglects. The channel diffusion time among them leaves out recapture of emitted electrons, so it does not show that their slow removal is harmless.

## Check in Python

```python
"""Charge pumping in a MOSFET with emission during finite gate edges.

Result under test, for a uniform interface-state density D (1/(cm2 eV)):
  I = e A f D W
  W = Eg - kT [ln(nu_n t_e) + g] - kT [ln(nu_p t_h) + g],  g = Euler's constant
nu_n = c_n N_c, nu_p = c_p N_v : emission prefactors (1/s), c = sigma v_th
t_e, t_h : mean times for electron (falling edge) and hole (rising edge)
           emission, between the last capture of one carrier and the first
           capture of the other.
Independent road: the full rate equation for the occupation of each level is
integrated over one gate period, with surface densities from Poisson's equation.
Gate voltages are measured from flat band. Lengths in cm, energies in eV.
Material parameters are rough typical values for 4H-SiC.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.special import exp1, gamma, gammainc

q = sc.e
eps0 = sc.epsilon_0 / 100.0              # F/cm
EULER = np.euler_gamma
GAP = 3.23                               # eV
EPS_S, EPS_OX = 9.7 * eps0, 3.9 * eps0
T_OX = 50e-7                             # cm
C_OX = EPS_OX / T_OX                     # F/cm2
N_A = 1e16                               # 1/cm3
SIGMA_N, SIGMA_P = 1e-15, 3e-16          # cm2
D_IT = 2e11                              # 1/(cm2 eV)
LENGTH, WIDTH = 4e-4, 200e-4             # cm
AREA = LENGTH * WIDTH
FREQ = 1e5                               # Hz
V_LOW, V_HIGH = -6.0, 14.0               # V from flat band
EDGE = 1e-6                              # s
depth = np.linspace(0.0, GAP, 801)       # Ec - E of the levels


def material(T):
    s = T / 300.0
    vt = sc.k * T / q
    nc, nv = 1.7e19 * s**1.5, 2.5e19 * s**1.5
    v = 2e7 * np.sqrt(s)
    ni = np.sqrt(nc * nv) * np.exp(-GAP / (2 * vt))
    return dict(vt=vt, nc=nc, nv=nv, v=v, ni=ni, cn=SIGMA_N * v, cp=SIGMA_P * v)


def gate_curve(m):
    """Surface potential grid and gate voltage, and the threshold voltage."""
    two_phi = 2 * m["vt"] * np.log(N_A / m["ni"])
    psi = np.linspace(-0.6, two_phi + 0.6, 40001)

    def gate(ps):
        u = ps / m["vt"]
        bracket = (np.expm1(-u) + u) + (m["ni"] / N_A)**2 * (np.expm1(u) - u)
        field = np.sqrt(np.maximum(2 * q * N_A * m["vt"] / EPS_S * bracket, 0))
        return ps + np.sign(ps) * EPS_S * field / C_OX

    return psi, gate(psi), gate(two_phi), two_phi


def mean_interval(ending, starting, dt):
    """Mean time from last 'ending' capture to first 'starting' capture."""
    a, b = ending * dt, starting * dt
    later = np.cumsum(a[::-1])[::-1] - a / 2
    earlier = np.cumsum(b) - b / 2
    return np.sum(np.exp(-later - earlier)) * dt


def cycle(T=300.0, t_fall=EDGE, t_rise=EDGE, freq=FREQ, v_low=V_LOW, steps=4000):
    m = material(T)
    psi_grid, v_grid, v_t, two_phi = gate_curve(m)
    part = (np.arange(steps) + 0.5) / steps
    fall = V_HIGH + (v_low - V_HIGH) * part
    rise = v_low + (V_HIGH - v_low) * part
    hold = (1 / freq - t_fall - t_rise) / 2
    volts = np.concatenate([fall, [v_low], rise, [V_HIGH]])
    dts = np.concatenate([np.full(steps, t_fall / steps), [hold],
                          np.full(steps, t_rise / steps), [hold]])
    psi = np.interp(volts, v_grid, psi_grid)
    n = m["ni"]**2 / N_A * np.exp(psi / m["vt"])
    p = N_A * np.exp(-psi / m["vt"])
    rn, rp = m["cn"] * n, m["cp"] * p
    en = m["cn"] * m["nc"] * np.exp(-depth / m["vt"])
    ep = m["cp"] * m["nv"] * np.exp(-(GAP - depth) / m["vt"])
    occ = (rn[-1] + ep) / (rn[-1] + ep + en + rp[-1])
    start = occ.copy()
    electrons, holes = np.zeros_like(occ), np.zeros_like(occ)
    for cap_n, cap_p, dt in zip(rn, rp, dts):
        gain = cap_n + ep
        total = gain + en + cap_p
        target = gain / total
        decay = -np.expm1(-total * dt)
        filled = target * dt + (occ - target) * decay / total
        electrons += cap_n * (dt - filled) - en * filled
        holes += cap_p * filled - ep * (dt - filled)
        occ = occ + (target - occ) * decay
    assert np.max(abs(occ - start)) < 1e-6          # periodic state reached
    assert np.max(abs(electrons - holes)) < 1e-5    # both terminals agree
    t_e = mean_interval(rn[:steps], rp[:steps], t_fall / steps)
    sl = slice(steps + 1, 2 * steps + 1)
    t_h = mean_interval(rp[sl], rn[sl], t_rise / steps)
    return dict(m=m, R=electrons, W=trapezoid(electrons, depth), te=t_e, th=t_h,
                en=en, ep=ep, vT=v_t, two_phi=two_phi, n_top=n[-1], p_low=p[steps],
                psi_top=psi[-1], hold=hold)


def excluded(vt, a):
    return vt * (EULER + np.log(a) + exp1(a))


def closed(r):
    m = r["m"]
    top = excluded(m["vt"], m["cn"] * m["nc"] * r["te"])
    bottom = excluded(m["vt"], m["cp"] * m["nv"] * r["th"])
    return top, bottom, GAP - top - bottom


# Energy integral against quadrature, also where E1 matters
for a in (0.5, 3.0, 1e4):
    num = quad(lambda x: -np.expm1(-a * np.exp(-x)), 0, 60, limit=300)[0]
    assert abs(num - excluded(1.0, a)) < 1e-6

# Full rate equation against the closed form, level by level and per gap half
main = cycle()
fast = cycle(t_fall=EDGE / 10, t_rise=EDGE / 10)
uneven = cycle(t_rise=EDGE / 10)
hot = cycle(T=450.0)
mid = len(depth) // 2
worst_R, worst_W = 0.0, 0.0
for r in (main, fast, uneven, hot):
    top, bottom, window = closed(r)
    level = np.exp(-r["en"] * r["te"]) + np.exp(-r["ep"] * r["th"]) - 1
    worst_R = max(worst_R, np.max(abs(level - r["R"])))
    num_top = trapezoid(1 - r["R"][:mid + 1], depth[:mid + 1])
    num_bottom = trapezoid(1 - r["R"][mid:], depth[mid:])
    worst_W = max(worst_W, abs(num_top - top), abs(num_bottom - bottom))
assert worst_R < 0.01
assert worst_W < 1e-3                     # eV; the Euler terms are far larger

m = main["m"]
vt = m["vt"]
top, bottom, window = closed(main)
ni_form = -2 * vt * (np.log(m["ni"] * np.sqrt(
    m["cn"] * m["cp"] * main["te"] * main["th"])) + EULER)
assert abs(ni_form - main["W"]) < 1e-3
sharp = window + 2 * EULER * vt
assert abs(sharp - main["W"]) > 0.02      # the sharp rule is measurably off

# Edge-time law, simple estimate of the emission time, limits
slope_ratio = (fast["W"] - main["W"]) / (2 * vt * np.log(10))
assert 0.85 < slope_ratio < 1.0
t_rule = EDGE * main["vT"] / (V_HIGH - V_LOW)
assert 0.8 < main["te"] / t_rule < 1.3 and 0.8 < main["th"] / t_rule < 1.3
rule_window = (GAP - excluded(vt, m["cn"] * m["nc"] * t_rule)
               - excluded(vt, m["cp"] * m["nv"] * t_rule))
slow = cycle(freq=FREQ / 5)
assert abs(slow["W"] / main["W"] - 1) < 1e-4
depleted = cycle(v_low=2.0)
assert abs(depleted["W"]) < 1e-3

# Band-edge tail of states: part seen by charge pumping
D_TAIL, E_TAIL = 1e13, 0.08
s, a_n = vt / E_TAIL, m["cn"] * m["nc"] * main["te"]
seen = D_TAIL * vt * a_n**(-s) * gamma(s) * gammainc(s, a_n)
seen_num = trapezoid(D_TAIL * np.exp(-depth / E_TAIL) * main["R"], depth)
assert abs(seen / seen_num - 1) < 0.01

# Current, and rough scales for neglected effects
current = q * AREA * FREQ * D_IT * window
unit = q * AREA * FREQ * D_IT
feedback_v = q * D_IT * window / C_OX
feedback_e = vt * np.log(1 + feedback_v / main["vT"])
E_ACC = 0.20
k_acc = m["nv"] / 4 * np.exp(-E_ACC / vt)
ionized = (-k_acc + np.sqrt(k_acc**2 + 4 * k_acc * N_A)) / (2 * N_A)
f_dep = np.sqrt(2 * q * N_A * main["two_phi"] / EPS_S)
lowering = np.sqrt(q * f_dep / (np.pi * EPS_S))
MOBILITY = 20.0
transit = (LENGTH / 2)**2 / (MOBILITY * vt * (np.pi / 2)**2)
BARRIER, M_OX = 2.7, 0.42
phi_j, mass = BARRIER * q, M_OX * sc.m_e
kappa = np.sqrt(2 * mass * phi_j) / sc.hbar
reach = np.log(m["cn"] * main["n_top"] * main["hold"]) / (2 * kappa)   # m
border = D_IT / (reach * 100)
f_ox = (V_HIGH - main["psi_top"]) / T_OX                               # V/cm
F = f_ox * 100
log_j = (np.log(q**3 * F**2 * sc.m_e / (8 * np.pi * sc.h * phi_j * mass))
         - 4 * np.sqrt(2 * mass) * phi_j**1.5 / (3 * sc.hbar * q * F))
log_leak = (log_j + np.log(AREA * 1e-4)) / np.log(10)
GAP_SLOPE = 3e-4
hot_top, hot_bottom, hot_window = closed(hot)


def show(label, value, unit_name, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit_name}")


show("Gap", GAP, "eV")
show("Thermal energy kT at 300 K", vt * 1e3, "meV")
print(f"N_c, N_v at 300 K: {m['nc']:.2g}, {m['nv']:.2g} cm^-3")
print(f"sigma_n, sigma_p: {SIGMA_N:.1g}, {SIGMA_P:.1g} cm2; v_th {m['v']:.1g} cm/s")
show("Intrinsic density", m["ni"], "cm^-3", ".2e")
print(f"Acceptors {N_A:.1g} cm^-3; oxide {T_OX*1e7:.0f} nm; D {D_IT:.1g} /(cm2 eV)")
print(f"Channel length, width: {LENGTH*1e4:.0f}, {WIDTH*1e4:.0f} um")
print(f"Gate low, high from flat band: {V_LOW:.0f}, {V_HIGH:.0f} V")
print(f"Frequency {FREQ/1e3:.0f} kHz; edges {EDGE*1e6:.1f} us")
show("Threshold minus flat band", main["vT"], "V")
show("nu_n", m["cn"] * m["nc"], "1/s", ".3e")
show("nu_p", m["cp"] * m["nv"], "1/s", ".3e")
show("Emission time from V_T - V_FB", t_rule * 1e9, "ns")
show("Mean electron emission time t_e", main["te"] * 1e9, "ns")
show("Mean hole emission time t_h", main["th"] * 1e9, "ns")
show("Excluded below E_c", top, "eV")
show("Excluded above E_v", bottom, "eV")
show("Window W, closed form", window, "eV", ".4f")
show("Window W, full rate equation", main["W"], "eV", ".4f")
show("Window W, sharp rule without Euler terms", sharp, "eV", ".4f")
show("Window W, with V_T - V_FB times", rule_window, "eV", ".4f")
show("Largest level-by-level deviation of R", worst_R, "", ".1e")
show("Largest deviation of an excluded energy", worst_W * 1e3, "meV", ".2g")
show("Current, closed form", current * 1e9, "nA")
show("Current if whole gap counted", unit * GAP * 1e9, "nA")
show("Window with 0.1 us edges", fast["W"], "eV", ".4f")
show("Edge-time slope over 2kT", slope_ratio, "", ".3f")
show("Window with base level well inside depletion", depleted["W"] * 1e3, "meV", ".1e")
print(f"Tail: {D_TAIL:.1g} /(cm2 eV) at E_c, decay {E_TAIL*1e3:.0f} meV")
show("Tail states in total", D_TAIL * E_TAIL, "cm^-2", ".2e")
show("Tail states seen", seen, "cm^-2", ".2e")
show("Tail share seen", 100 * seen / (D_TAIL * E_TAIL), "%", ".2g")
show("450 K: excluded below E_c", hot_top, "eV")
show("450 K: excluded above E_v", hot_bottom, "eV")
show("450 K: window, gap held fixed", hot_window, "eV", ".4f")
show("450 K: rough gap shrinkage neglected", GAP_SLOPE * 150, "eV", ".2g")
show("Top plateau n_s/N_c (Boltzmann)", main["n_top"] / m["nc"], "", ".2g")
show("Ionized acceptor share (0.20 eV level)", ionized, "", ".2g")
show("Trap-charge voltage", feedback_v, "V", ".2g")
show("Its effect on W per edge, high estimate", feedback_e * 1e3, "meV", ".2g")
show("Depletion field at threshold", f_dep / 1e6, "MV/cm", ".2g")
show("Barrier lowering, attractive centre (bulk permittivity)", lowering * 1e3, "meV", ".2g")
show("Channel diffusion time (20 cm2/Vs)", transit * 1e9, "ns", ".2g")
show("Tunnelling reach into oxide", reach * 1e9, "nm", ".2g")
show("Oxide traps that would equal D", border, "/(cm3 eV)", ".1e")
show("Oxide field at top plateau", f_ox / 1e6, "MV/cm", ".2g")
show("log10 of gate tunnel current in A", log_leak, "", ".0f")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Gap: 3.23 eV
Thermal energy kT at 300 K: 25.85 meV
N_c, N_v at 300 K: 1.7e+19, 2.5e+19 cm^-3
sigma_n, sigma_p: 1e-15, 3e-16 cm2; v_th 2e+07 cm/s
Intrinsic density: 1.53e-08 cm^-3
Acceptors 1e+16 cm^-3; oxide 50 nm; D 2e+11 /(cm2 eV)
Channel length, width: 4, 200 um
Gate low, high from flat band: -6, 14 V
Frequency 100 kHz; edges 1.0 us
Threshold minus flat band: 4.115 V
nu_n: 3.400e+11 1/s
nu_p: 1.500e+11 1/s
Emission time from V_T - V_FB: 205.7 ns
Mean electron emission time t_e: 211 ns
Mean hole emission time t_h: 211 ns
Excluded below E_c: 0.304 eV
Excluded above E_v: 0.2828 eV
Window W, closed form: 2.6432 eV
Window W, full rate equation: 2.6433 eV
Window W, sharp rule without Euler terms: 2.6731 eV
Window W, with V_T - V_FB times: 2.6445 eV
Largest level-by-level deviation of R: 6.4e-04 
Largest deviation of an excluded energy: 0.037 meV
Current, closed form: 67.76 nA
Current if whole gap counted: 82.8 nA
Window with 0.1 us edges: 2.7571 eV
Edge-time slope over 2kT: 0.956 
Window with base level well inside depletion: 1.6e-08 meV
Tail: 1e+13 /(cm2 eV) at E_c, decay 80 meV
Tail states in total: 8.00e+11 cm^-2
Tail states seen: 1.93e+10 cm^-2
Tail share seen: 2.4 %
450 K: excluded below E_c: 0.4839 eV
450 K: excluded above E_v: 0.4521 eV
450 K: window, gap held fixed: 2.2940 eV
450 K: rough gap shrinkage neglected: 0.045 eV
Top plateau n_s/N_c (Boltzmann): 4.6 
Ionized acceptor share (0.20 eV level): 0.4 
Trap-charge voltage: 1.2 V
Its effect on W per edge, high estimate: 6.7 meV
Depletion field at threshold: 0.1 MV/cm
Barrier lowering, attractive centre (bulk permittivity): 78 meV
Channel diffusion time (20 cm2/Vs): 31 ns
Tunnelling reach into oxide: 1.4 nm
Oxide traps that would equal D: 1.4e+18 /(cm3 eV)
Oxide field at top plateau: 2.2 MV/cm
log10 of gate tunnel current in A: -37 
ALL CHECKS PASSED
```
